# Why isolated-donor freeze-out fails in heavily silicon-doped GaN

For GaN containing \(10^{20}\) silicon donors per cm³, the isolated-donor occupation law predicts that 4.2% of the donors are ionized at 300 K and 0.32% at 77 K. This freeze-out is false. The law fills a level 30 meV below the band edge, and at this density that level does not exist: the electrons cannot all keep the kinetic energy of isolated hydrogenic orbitals, and the screened potential of one donor in the resulting metal binds no electron. The carrier density is the donor density minus the acceptor density, and cooling does not reduce it.

Just above the metal-insulator transition a distinct impurity band may survive. The statement defended here applies well above it.

## The counter-example

### What the isolated law says

Take a parabolic conduction band of mass \(m\), with its edge as the zero of energy, in a medium of static permittivity \(\varepsilon\). An isolated hydrogenic donor has Bohr radius and binding energy

\[
a=\frac{4\pi\varepsilon\hbar^2}{me^2},\qquad
R=\frac{\hbar^2}{2ma^2},\qquad
\frac{e^2}{4\pi\varepsilon}=2Ra .
\]

For \(m=0.20\,m_0\) and \(\varepsilon=9.5\,\varepsilon_0\), rough typical values for GaN, \(a=2.51\) nm and \(R=30.2\) meV.

The law allows a donor three states: empty, or holding one electron of either spin. Repulsion is taken to exclude a second electron. The statistical weights are 1 for the empty state and \(e^{(\mu+R)/kT}\) for each occupied state, where \(\mu\) is the Fermi level. The ionized fraction is therefore

\[
f=\frac{1}{1+2e^{(\mu+R)/kT}} .
\]

With donor density \(N\), acceptor density \(N_A\) (all acceptors filled) and free-electron density \(n\), neutrality reads \(n+N_A=Nf\).

If the free electrons are nondegenerate, \(n=N_ce^{\mu/kT}\), where \(N_c\) is the effective density of band states. Then

\[
2e^{(\mu+R)/kT}=\frac{n}{n_1},\qquad n_1=\frac{N_c}{2}e^{-R/kT}.
\]

Inserting this in neutrality gives \((n+N_A)(1+n/n_1)=N\), or

\[
\frac{n(n+N_A)}{N-N_A-n}=n_1 .
\]

Without acceptors this is \(n^2+n_1n-n_1N=0\), whose positive root is

\[
n=\tfrac12\left(-n_1+\sqrt{n_1^2+4n_1N}\right).
\]

For \(N\gg n_1\) the ionized fraction tends to \(\sqrt{n_1/N}\). It falls as doping rises at fixed temperature, because more electrons raise \(\mu\) and so fill a larger share of the assumed levels.

At 300 K, \(N_c=2.24\times10^{18}\) cm⁻³ and \(n_1=1.12\times10^{18}\,e^{-30.15/25.85}=3.5\times10^{17}\) cm⁻³. For \(N=10^{17}\) cm⁻³ the root gives 81% ionization, in agreement with the full Fermi integral. At that density the isolated picture is a usable first approximation, though not an accurate one: screening by the free carriers at 300 K (\(qa\approx0.2\) in the notation below) already lowers the binding energy to about 20 meV and raises the ionization to about 86%.

For \(N=10^{20}\) cm⁻³ the same root would be \(5.7\times10^{18}\) cm⁻³. This exceeds \(N_c\), so the nondegenerate form has failed and the Fermi integral is needed. It gives \(n=4.2\times10^{18}\) cm⁻³ at 300 K, \(3.2\times10^{17}\) at 77 K and \(9.7\times10^{18}\) at 600 K. Correcting the band statistics thus makes the predicted freeze-out stronger. The fault lies in the donor term.

The Fermi level shows how that term acts. At 300 K the ratio of neutral to ionized donors is \(0.958/0.042=22.8\), and it must equal \(2e^{(\mu+R)/kT}\). Hence \(\mu+R=kT\ln11.4=63\) meV and \(\mu=33\) meV. The Fermi level is already above the band edge, but it is held there by the supposed reservoir of \(10^{20}\) bound states per cm³. If all the electrons were in the band it would be 391 meV.

### The kinetic energy does not fit

In the isolated ground state \(\psi\propto e^{-r/a}\), so \(|\nabla\psi|^2=\psi^2/a^2\), and the mean kinetic energy is \(\hbar^2/(2ma^2)=R\), or 30 meV. Adding the few free carriers, the isolated picture at 300 K assigns 31 meV of kinetic energy to the average electron.

The Pauli principle demands much more. At this density the Fermi wavevector is

\[
k_F=(3\pi^2N)^{1/3}=1.436\ \text{nm}^{-1},\qquad k_Fa=3.61,
\]

and the Fermi energy is \(E_F=R(k_Fa)^2=393\) meV. As proved below, no state of these electrons, localized or extended, can have a mean kinetic energy below \(\tfrac35E_F=236\) meV. The isolated picture falls short by a factor of 7.6.

The reason is overlap. A sphere of radius \(a\) contains on average

\[
\tfrac{4\pi}{3}Na^3=6.65
\]

donors. The 1s functions of so many neighbours remain linearly independent, but they are far from orthogonal. Making those of equal spin orthogonal introduces rapid spatial variation and hence kinetic energy.

An ordered model illustrates the effect. Put the donors on a simple cubic lattice, with opposite spins on nearest neighbours, and orthogonalize the 1s functions within each spin. At a spacing of \(8a\) the converged kinetic energy is \(1.000R\) per electron, as for separate atoms. At \(10^{20}\) cm⁻³ it is 288 meV; for randomly placed donors the same construction gives more, about 380 to 390 meV. One electron can still be assigned to each site, but it is no longer an electron in the isolated 1s state.

### The screened donor does not bind

Now put the electrons in the band and ask whether a donor can recapture one. They screen each donor over a length \(1/q\), which is 1.17 nm here, less than half the Bohr radius. The product that controls binding is

\[
qa=\sqrt{\frac{4k_Fa}{\pi}}=\sqrt{\frac{4(3.609)}{\pi}}=2.14 .
\]

A simple proof, given below, excludes every bound state when \(qa\ge2\). Numerical integration places the actual threshold lower, at \(qa=1.19\). The metal therefore contains no single-donor level for the occupation law to fill.

## The correct statement

Consider randomly placed hydrogenic donors in one parabolic, spin-degenerate band, with the valence band inert and the acceptors filled.

1. Any state with electron density \(n\) has mean kinetic energy at least \(\tfrac35E_F(n)\). All electrons can be in isolated 1s states only if \(\tfrac35(k_Fa)^2\le1\).
2. In the metallic state with linear Thomas-Fermi screening, a single donor has no bound state if \(qa\ge2\). This condition is sufficient, not necessary.
3. While the metallic state persists and its screening prevents binding, \(n=N-N_A\), where \(n\) counts all electrons in the band, including the few per cent in its disorder tail. Temperature changes \(\mu\), not \(n\).

The first part is a theorem about electrons in this band. The second is a theorem about the screened potential, which is itself an approximation. The third follows from neutrality within the metallic state. Together they reject the isolated level; they do not prove that every conceivable insulating state is impossible.

## Proof

### The Pauli bound

Use a large periodic box of volume \(\Omega\). Let \(p_{\mathbf k\sigma}\) be the mean occupation of the plane wave with wavevector \(\mathbf k\) and spin \(\sigma\). For any many-electron state, pure or thermal, \(0\le p_{\mathbf k\sigma}\le1\). The total kinetic energy is

\[
T=\sum_{\mathbf k\sigma}\epsilon_kp_{\mathbf k\sigma},\qquad
\epsilon_k=\frac{\hbar^2k^2}{2m}.
\]

Let \(p^0\) be 1 inside the Fermi sphere and 0 outside, with the same number of electrons. Since \(\sum(p-p^0)=0\), a constant may be subtracted from \(\epsilon_k\):

\[
T-T_0=\sum_{\mathbf k\sigma}(\epsilon_k-E_F)(p_{\mathbf k\sigma}-p^0_{\mathbf k\sigma})\ge0 .
\]

Inside the sphere both factors are negative or zero; outside both are positive or zero. The filled sphere therefore has the least kinetic energy, with mean value

\[
\frac{T_0}{n\Omega}=\frac{\hbar^2}{2m}
\frac{\int_0^{k_F}k^4dk}{\int_0^{k_F}k^2dk}=\frac35E_F .
\]

For all electrons to be in isolated 1s states this must not exceed \(R\). Since \(E_F=R(k_Fa)^2\), the condition is \(k_Fa\le\sqrt{5/3}\), or

\[
n\le\frac{(5/3)^{3/2}}{3\pi^2a^3}=4.6\times10^{18}\ \text{cm}^{-3}.
\]

The example exceeds this limit about 22 times. The limit is not itself a transition density, since the isolated picture can fail earlier.

### The screened potential

Let \(V(r)\) be an electron's potential energy near a donor of charge \(+e\). If \(V\) varies slowly, the local Fermi level measured from the shifted band edge is \(\mu-V\). To first order the electron density changes by \(\delta n=-V\,dn/d\mu\). Poisson's equation for the potential energy is

\[
\nabla^2V=\frac{e^2}{\varepsilon}\left[\delta(\mathbf r)-\delta n\right]
=\frac{e^2}{\varepsilon}\delta(\mathbf r)+q^2V,
\qquad q^2=\frac{e^2}{\varepsilon}\frac{dn}{d\mu}.
\]

The solution that vanishes at infinity is

\[
V(r)=-\frac{e^2}{4\pi\varepsilon r}e^{-qr}=-2R\frac ar e^{-qr}.
\]

For a degenerate gas \(n\propto\mu^{3/2}\), so

\[
\frac{dn}{d\mu}=\frac{3n}{2E_F}=\frac{mk_F}{\pi^2\hbar^2}.
\]

With \(e^2/\varepsilon=4\pi\hbar^2/(ma)\) this gives \(q^2=4k_F/(\pi a)\), the relation used above.

### Absence of a bound state

Write the s-wave function as \(u(r)/r\), set \(x=r/a\) and \(\kappa=qa\), and let primes denote derivatives with respect to \(x\). At zero energy

\[
u''=-\frac{2e^{-\kappa x}}{x}u,\qquad u(0)=0,\quad u'(0)=1 .
\]

While \(u\) is positive, \(u''<0\), so \(u'\le1\) and \(u\le x\). Integrating the equation once gives

\[
u'(x)=1-\int_0^x\frac{2e^{-\kappa t}}{t}u(t)\,dt
\ge1-\int_0^x2e^{-\kappa t}dt>1-\frac2\kappa .
\]

If \(\kappa\ge2\), the slope stays positive. Then \(u\) keeps rising and cannot return to zero.

Suppose there were nevertheless a bound s state \(w\) of energy \(-\beta^2R\), with \(\beta>0\). It obeys

\[
w''=\left(\beta^2-\frac{2e^{-\kappa x}}x\right)w,\qquad w(0)=0 .
\]

Choose its sign so that \(w>0\) near the origin. Combining the two equations,

\[
(uw'-u'w)'=uw''-u''w=\beta^2uw .
\]

Integrate from 0 to the first later zero \(X\) of \(w\), or to infinity if there is none. The right side gives a positive number. At a finite \(X\), however, \(w=0\) and \(w'\le0\), so the left side is \(uw'\le0\). At infinity \(w\) and \(w'\) decay exponentially while \(u\) grows at most linearly, so the left side is zero. Both cases are contradictions, and there is no bound s state.

Higher angular momentum \(l\) adds the positive term \(l(l+1)/x^2\) to the radial energy. If such a state were bound, its radial function used as an s-wave trial function would have a still lower energy. An s state would then be bound too, which has been excluded.

For \(\kappa=2.144\) the guaranteed slope is \(1-0.933=0.067\); direct integration gives 0.300. The bound is conservative because it replaces \(u\) by the larger function \(x\).

### Carrier density

With no donor level there is no neutral-donor term in the charge balance. Every donor contributes \(+e\), every filled acceptor \(-e\), and neutrality requires \(n=N-N_A\). The Fermi level follows from \(n\), and not the reverse. For \(N_A=0\) it moves only from 393 meV at 77 K to 387 meV at 600 K. Cooling sharpens the Fermi edge without transferring electrons to donors.

The screening must remain strong enough for this argument to be consistent. At 600 K the value from \(dn/d\mu\) is \(qa=2.13\), so heating over this range hardly matters.

## Where the level disappears

Three densities must be kept apart. The empirical Mott rule \(N_{\rm MIT}^{1/3}a\approx0.26\) puts the transition near \(1.1\times10^{18}\) cm⁻³. The numerical binding threshold \(qa=1.19\) gives \(k_Fa=\pi(qa)^2/4=1.11\), or \(2.9\times10^{18}\) cm⁻³ of degenerate carriers; with wavevector-dependent Lindhard screening the threshold moves to about \(4\times10^{18}\) cm⁻³. The Pauli limit for an all-1s picture is \(4.6\times10^{18}\) cm⁻³. They answer different questions, and their spread indicates how poorly a single-donor model fixes the transition itself. The example, with \(N^{1/3}a=1.17\), lies far above all three.

The level does not stay at 30 meV until it vanishes. In a degenerate gas of \(10^{16}\), \(10^{17}\) and \(10^{18}\) carriers per cm³, the Thomas-Fermi binding energy is 10, 4.8 and 0.65 meV. At these densities \(q\) is comparable with \(2k_F\), so Thomas-Fermi theory screens too strongly; Lindhard screening gives 17, 9.5 and 1.7 meV. Degeneracy requires temperatures well below the Fermi temperatures of 10, 46 and 212 K. These values assume that the stated carriers are already free. In an uncompensated insulating sample at low temperature they are not, and the opposite limit, an unscreened donor at 30 meV, is then the better start.

This dependence on the carriers leaves a possible escape: perhaps a frozen-out sample screens so little that its levels survive. At 300 K the carriers predicted by the isolated law give \(qa=1.10\), slightly below the binding threshold. Their screening alone would not remove the level. It would, however, leave less than the 0.65 meV found at \(10^{18}\) cm⁻³, where \(qa\) is about 1.0, so the fixed 30 meV is inconsistent even then. The Pauli bound closes the escape more firmly, because it does not depend on how many carriers are free.

## Compensation is a different loss

Let \(10^{19}\) acceptors per cm³ accompany the \(10^{20}\) donors. In the metallic state \(n=9\times10^{19}\) cm⁻³, a loss of 10% that does not depend on temperature. The isolated law at 300 K instead gives \(1.9\times10^{18}\) cm⁻³, less than half its uncompensated value, because the acceptors lower \(\mu\) within the fictitious donor reservoir.

In a uniform layer with one conducting band, well above the transition, a carrier deficit that persists unchanged on cooling therefore points to acceptors or electrically inactive silicon, once two other temperature-independent losses are allowed for. Surface depletion removes about 3 nm of charge at this doping for a barrier of 0.5 to 1 eV, or 14 to 18% of the sheet density of a 20 nm layer, and localized tail states hold up to a few per cent of the electrons. It should not be converted into a donor activation energy.

## Disorder and the real material

Absence of a level at a single donor does not make the band edge sharp. Random donors with the screened potential produce a variance

\[
N\int V^2d^3r=N(2Ra)^2\,4\pi\int_0^\infty e^{-2qr}dr
=R^2\,\frac{8\pi Na^3}{qa},
\]

or an rms fluctuation of 130 meV. The single-donor theorem does not extend to close groups: an isolated pair of these screened centres binds an electron when closer than about \(0.5a\), and more than half of the donors have such a neighbour. Such groups feed a band tail. The fluctuation is a third of \(E_F\), but it overstates the tail, because confinement to a well of size \(1/q\) costs \(R(qa)^2=139\) meV. Diagonalizing the random screened potential in small cells puts 4 to 5% of the occupied states below the mean edge, the lowest of them localized, and lowers the Fermi level by only about 10 meV. These states lie far below \(E_F\) and stay filled at all temperatures considered.

Whether disorder localizes electrons at \(E_F\) can be judged from their mean free path \(\ell\). For scattering through angle \(\theta\), the momentum transfer \(K\) obeys \(K^2=2k_F^2(1-\cos\theta)\), and the Born amplitude has magnitude \((2/a)/(K^2+q^2)\). Weighting by \(1-\cos\theta\) and using \(y=K^2\) as variable gives the transport cross-section

\[
\sigma=\frac{2\pi}{a^2k_F^4}\int_0^{4k_F^2}\frac{y\,dy}{(y+q^2)^2}
=\frac{2\pi}{a^2k_F^4}\left[\ln(1+b)-\frac b{1+b}\right],
\quad b=\frac{4k_F^2}{q^2}.
\]

Then \(\ell=1/(N\sigma)=27\) nm and \(k_F\ell=38\). Since \(k_F\ell\gg1\), this estimate supports extended states at the Fermi level; the single-particle path, without the factor \(1-\cos\theta\), is shorter, with \(k_F\ell\approx11\). The corresponding mobility, \(e\ell/(\hbar k_F)\), is about 280 cm²/Vs. The Born approximation underestimates the scattering: exact partial waves for the same potential give \(\ell=23\) nm, \(k_F\ell=33\) and about 240 cm²/Vs, and the heavier nonparabolic mass estimated below lowers the Born mobility to about 235 cm²/Vs, or 260 if the two-band Bloch overlap factor is included. Phonons, compensating centres and other defects are omitted and would reduce it further.

Silicon densities of roughly \(10^{19}\) to \(10^{20}\) cm⁻³ are used in n-type GaN contact layers of radio-frequency transistors, so the example lies in a practical range. The example without compensation assumes that all silicon is an active donor and that acceptors are absent, which a real layer need not satisfy: if 10% of the donors are compensated, \(n\) falls by 10%. Band nonparabolicity, estimated with a 3.4 eV gap, lowers \(E_F\) to 367 meV and raises the mass at the Fermi level by 14%. At fixed density \(q\propto m^{1/2}\) and \(a\propto m^{-1}\), so using this heavier mass in both gives \(qa=2.144/\sqrt{1.138}=2.01\). Screened exchange lowers the band edge by about 53 meV with the static permittivity, or about 70 meV with a high-frequency value near 5.35, which is more appropriate when \(E_F\) exceeds the optical-phonon energy. Either is more than the original donor binding energy, but neither alters the charge balance.

For masses of 0.18 to 0.22 \(m_0\) and relative permittivities of 8.9 to 10.4, the smallest \(qa\) is 1.98. This just misses the sufficient condition \(qa\ge2\), yet remains far above the numerical threshold of 1.19. Thomas-Fermi theory also overstates screening at short distances. With the wavevector-dependent Lindhard response, the zero-energy solution has no node out to \(20a\) and ends with slope 0.293, close to the earlier 0.300. Nonlinear screening and the chemical core of silicon remain outside these estimates. The numerical output lists the main values used here.

## Computed results

```
mass 0.20 m0, permittivity 9.5, gap 3.4 eV
donors 1.00e+20 cm^-3
donor Bohr radius 2.514 nm
donor Rydberg 30.15 meV
band density Nc at 300 K 2.244e+18 cm^-3
isolated law, 1e17 donors, 300 K: ionized 0.810
77 K isolated: n 3.241e+17 cm^-3, fraction 0.0032
77 K mu: isolated 3.3, metal 392.7 meV
300 K isolated: n 4.194e+18 cm^-3, fraction 0.0419
300 K mu: isolated 32.8, metal 391.4 meV
600 K isolated: n 9.706e+18 cm^-3, fraction 0.0971
600 K mu: isolated 49.3, metal 387.0 meV
acceptors in compensated case 1.00e+19 cm^-3
compensated, isolated, 300 K: n 1.917e+18 cm^-3
compensated, metal: n 9.000e+19 cm^-3
N^(1/3) a = 1.167
Mott density for 0.26 rule 1.11e+18 cm^-3
mean donors in a Bohr sphere 6.65
kF 1.436 nm^-1, kF*a 3.609
Fermi energy at 0 K 392.8 meV
Pauli minimum mean kinetic energy 235.7 meV
isolated picture's kinetic energy, 300 K 31.0 meV
largest density for all-1s picture 4.58e+18 cm^-3
1s lattice kinetic energy, spacing 8a: 0.999 Ry
1s lattice kinetic energy at 1e20: 287.5 meV
screening length 1.173 nm, q*a 2.144
critical q*a for binding 1.1906
carrier density at binding threshold 2.93e+18 cm^-3
binding with 1e+16 cm^-3 degenerate carriers 10.02 meV
binding with 1e+17 cm^-3 degenerate carriers 4.75 meV
binding with 1e+18 cm^-3 degenerate carriers 0.65 meV
2/(q*a) 0.933, slope lower bound 0.067
zero-energy final slope, Thomas-Fermi 0.300
zero-energy final slope, Lindhard 0.293
q*a from isolated law's own carriers, 300 K 1.095
q*a of metal at 600 K 2.127
nonparabolic: EF 367.4 meV, mass factor 1.138
q*a with nonparabolic mass 2.009
smallest q*a, mass 0.18-0.22, eps 8.9-10.4: 1.978
screened exchange lowering of band edge 53.4 meV
rms random donor potential 130.1 meV
Born transport mean free path 26.8 nm, kF*l 38.5
Born impurity-limited mobility 284 cm2/Vs
```
